# Why Ion Erosion Deepens a Shallow Trough at Normal Incidence: test program

```python
# Result under test: at normal incidence, Sigmund's energy ellipsoid makes a
# shallow trough erode faster than a crest, with h_t = -v0 + nu*laplacian(h),
# nu = -v0*a*beta^2/(2*alpha^2).
# h: surface height; v0: flat erosion speed; a: mean energy depth;
# alpha, beta: Gaussian widths along and across the beam.
# Lengths are in nm, times in s, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

# Rough inputs for argon ions on silicon
ion_energy = 1000.0
a, alpha, beta = 2.0, 1.2, 0.8
sputter_yield = 1.0
current_mA_cm2 = 0.1
atoms_per_cm3 = 5.0e22
temperature = 300.0
amplitude, wavelength = 0.5, 30.0

flux = current_mA_cm2 * 1e-3 / const.e * 1e-14
atom_volume = 1e21 / atoms_per_cm3
v0 = flux * sputter_yield * atom_volume
k = 2 * np.pi / wavelength


def power_density(height, x0=0.0, depth=a, along=alpha, across=beta,
                  nx=401, ny=81):
    """Sum the energy ellipsoids of all ions at surface point (x0, 0)."""
    dx = np.linspace(-8 * across, 8 * across, nx)
    dy = np.linspace(-8 * across, 8 * across, ny)
    X, Y = np.meshgrid(dx, dy, indexing="ij")
    rise = height(x0 + X, Y) - height(x0, 0.0)
    density = np.exp(-(depth - rise)**2 / (2 * along**2)
                     - (X**2 + Y**2) / (2 * across**2))
    density *= ion_energy / ((2 * np.pi)**1.5 * along * across**2)
    return flux * density.sum() * (dx[1] - dx[0]) * (dy[1] - dy[0])


def flat(x, y):
    return 0.0 * x + 0.0 * y


def ripple(size, wave_number):
    return lambda x, y: size * np.cos(wave_number * x) + 0.0 * y


def relative_speed(height, **settings):
    flat_settings = {key: val for key, val in settings.items() if key != "x0"}
    return power_density(height, **settings) / power_density(
        flat, **flat_settings)


# Flat surface
F0 = flux * ion_energy * np.exp(-a**2 / (2 * alpha**2)) / (
    np.sqrt(2 * np.pi) * alpha)
assert abs(power_density(flat) / F0 - 1) < 1e-9
Lambda = v0 / F0

# Curvature coefficient, including unequal and opposite curvatures
curvature_length = a * beta**2 / (2 * alpha**2)
nu = -v0 * curvature_length
for kx, ky in [(2e-4, 0.0), (0.0, 2e-4), (2e-4, -5e-5), (-1e-4, -1e-4)]:
    def bowl(x, y, kx=kx, ky=ky):
        return 0.5 * (kx * x**2 + ky * y**2)
    measured = relative_speed(bowl) - 1
    assert abs(measured / (curvature_length * (kx + ky)) - 1) < 2e-3


# Growth rate of a small ripple from the vertical speed at all phases
def growth_formula(wave_number, depth=a, along=alpha, across=beta):
    return v0 * depth / along**2 * (
        -np.expm1(-(wave_number * across)**2 / 2))


for depth, along, across in [(a, alpha, beta), (3.0, 1.5, 1.1)]:
    for length in (30.0, 6.0, 2.5):
        q = 2 * np.pi / length
        small = 1e-3
        points = np.arange(16) * length / 16
        settings = dict(depth=depth, along=along, across=across)
        vertical = np.array([
            -v0 * relative_speed(ripple(small, q), x0=x, **settings)
            * np.sqrt(1 + (small * q * np.sin(q * x))**2) for x in points])
        measured = 2 * np.mean(vertical * np.cos(q * points)) / small
        assert abs(measured / growth_formula(q, **settings) - 1) < 1e-3

# Finite relief: trough faster if all rises are below 2a; crest slower
rng = np.random.default_rng(4)
for _ in range(12):
    p, q = rng.uniform(0.3, 3.0, 2)
    relief = rng.uniform(0.1, 1.9) * a

    def trough_shape(x, y, p=p, q=q, relief=relief):
        return relief * np.sin(p * x + q * y)**2

    def crest_shape(x, y, shape=trough_shape):
        return -shape(x, y)
    assert relative_speed(trough_shape) > 1 > relative_speed(crest_shape)

# Worked ripple, and removal of each suspected cause
wave = ripple(amplitude, k)
x_trough = wavelength / 2
trough = relative_speed(wave, x0=x_trough)
crest = relative_speed(wave)
assert trough > 1 > crest
trough_a0 = relative_speed(wave, x0=x_trough, depth=0.0)
crest_a0 = relative_speed(wave, depth=0.0)
assert abs(trough_a0 - crest_a0) < 1e-10 and trough_a0 < 1
narrow = beta / 10
narrow_gap = (relative_speed(wave, x0=x_trough, across=narrow)
              - relative_speed(wave, across=narrow))
gap = trough - crest
assert abs(narrow_gap / gap / 0.01 - 1) < 0.03

# In a deep narrow slit the bottom can erode slower than a flat surface,
# though for this cosine it still erodes faster than the crest
deep_amplitude, deep_wavelength = 10 * a, 2 * beta
deep = relative_speed(ripple(deep_amplitude, 2 * np.pi / deep_wavelength),
                      x0=deep_wavelength / 2, nx=8001, ny=41)
assert deep < 1

# One ion entering a lateral distance beta from the observed point
neighbour_rise = amplitude * (1 - np.cos(k * beta))
one_flat = np.exp(-a**2 / (2 * alpha**2))
one_trough = np.exp(-(a - neighbour_rise)**2 / (2 * alpha**2)) / one_flat
one_crest = np.exp(-(a + neighbour_rise)**2 / (2 * alpha**2)) / one_flat
mean_rise = -amplitude * np.expm1(-(k * beta)**2 / 2)
linear_excess = a * mean_rise / alpha**2
curvature_excess = curvature_length * amplitude * k**2
assert abs((trough - 1) / linear_excess - 1) < 0.02

growth = growth_formula(k)
efold_time = 1 / growth
efold_fluence_cm2 = flux * efold_time * 1e14
efold_depth = v0 * efold_time

# Neglected: part of each ellipsoid lies outside a flat solid
outside = 0.5 * erfc(a / (np.sqrt(2) * alpha))
outside_sum = quad(lambda z: np.exp(-(z + a)**2 / (2 * alpha**2))
                   / (np.sqrt(2 * np.pi) * alpha), 0, 12 * alpha)[0]
assert abs(outside - outside_sum) < 1e-8

# Neglected: forward displacement of atoms that are not sputtered
displacement_energy = 15.0       # rough threshold
moved_atoms = 0.8 * ion_energy / (2 * displacement_energy)
trial_shift = 0.05               # trial mean forward displacement
nu_shift = flux * atom_volume * moved_atoms * trial_shift
grid = np.arange(400) * wavelength / 400
small = 0.01
slope = -small * k * np.sin(k * grid)
horizontal_shift = -trial_shift * slope / (1 + slope**2)
moved_mode = 2 * flux * atom_volume * moved_atoms * np.mean(
    np.cos(k * (grid + horizontal_shift)) - np.cos(k * grid))
assert abs(moved_mode / (-nu_shift * k**2 * small) - 1) < 1e-3
cancel_total = sputter_yield * curvature_length
cancel_shift = cancel_total / moved_atoms
nu_net = nu + nu_shift

# Neglected: thermal surface diffusion, with rough material values
surface_energy = 1.0 / const.e * 1e-18       # 1 J/m2 in eV/nm2
surface_atoms = atom_volume**(-2 / 3)
thermal_energy = const.k * temperature / const.e
prefactor, barrier = 1e11, 1.0               # nm2/s and eV
diffusion = prefactor * np.exp(-barrier / thermal_energy)
B_per_D = surface_energy * atom_volume**2 * surface_atoms / thermal_energy
thermal_rate = B_per_D * diffusion * k**4
cancel_D = growth / (B_per_D * k**4)
cancel_barrier = thermal_energy * np.log(prefactor / cancel_D)

# Check its decay law by varying the length of a discretized surface
count = 200
step = wavelength / count
nodes = np.arange(count) * step
heights = small * np.cos(k * nodes)


def surface_length(values):
    return np.sqrt(step**2 + (np.roll(values, -1) - values)**2).sum()


potential = np.zeros(count)
for i in range(count):
    change = np.zeros(count)
    change[i] = 1e-4
    derivative = (surface_length(heights + change)
                  - surface_length(heights - change)) / 2e-4
    potential[i] = atom_volume * surface_energy * derivative / step
# Unit diffusivity
current = -surface_atoms / thermal_energy * (
    np.roll(potential, -1) - potential) / step
height_rate = -atom_volume * (current - np.roll(current, 1)) / step
decay = -2 * np.mean(height_rate * np.cos(k * nodes)) / small
assert abs(decay / (B_per_D * k**4) - 1) < 2e-3

print("INPUTS (rough material values)")
print(f"ion energy: {ion_energy:.0f} eV")
print(f"energy depth a: {a:.2f} nm")
print(f"width along beam alpha: {alpha:.2f} nm")
print(f"width across beam beta: {beta:.2f} nm")
print(f"sputter yield: {sputter_yield:.2f} atoms/ion")
print(f"current density: {current_mA_cm2:.2f} mA/cm2")
print(f"atomic density: {atoms_per_cm3:.2e} cm^-3")
print(f"ripple amplitude: {amplitude:.2f} nm")
print(f"ripple wavelength: {wavelength:.1f} nm")
print("EROSION")
print(f"ion flux: {flux:.4f} nm^-2 s^-1")
print(f"volume per atom: {atom_volume:.4f} nm^3")
print(f"flat power density F0: {F0:.2f} eV nm^-3 s^-1")
print(f"erosion constant Lambda: {Lambda:.4e} nm^4/eV")
print(f"flat erosion speed v0: {v0:.5f} nm/s")
print(f"ground rise at lateral distance beta: {neighbour_rise:.5f} nm")
print(f"one-ion energy, trough/flat: {one_trough:.5f}")
print(f"one-ion energy, crest/flat: {one_crest:.5f}")
print(f"Gaussian mean rise at trough: {mean_rise:.5f} nm")
print(f"trough speed/flat speed, quadrature: {trough:.6f}")
print(f"crest speed/flat speed, quadrature: {crest:.6f}")
print(f"trough minus crest speed: {v0 * gap:.4e} nm/s")
print(f"linear fractional excess: {linear_excess:.6f}")
print(f"curvature-only fractional excess: {curvature_excess:.6f}")
print(f"a*beta^2/(2 alpha^2): {curvature_length:.4f} nm")
print(f"Sigmund coefficient nu: {nu:.5f} nm^2/s")
print(f"linear growth rate: {growth:.4e} s^-1")
print(f"linear e-fold time: {efold_time:.1f} s")
print(f"e-fold fluence: {efold_fluence_cm2:.3e} ions/cm2")
print(f"depth removed per e-fold: {efold_depth:.2f} nm")
print("CAUSES AND LIMIT")
print(f"a=0, trough/flat speed: {trough_a0:.7f}")
print(f"a=0, crest/flat speed: {crest_a0:.7f}")
print(f"speed gap with beta/10, relative to original: {narrow_gap/gap:.5f}")
print(f"deep slit amplitude: {deep_amplitude:.1f} nm")
print(f"deep slit wavelength: {deep_wavelength:.2f} nm")
print(f"deep slit bottom/flat speed: {deep:.4f}")
print("NEGLECTED EFFECTS")
print(f"ellipsoid fraction outside flat solid: {100 * outside:.2f} %")
print(f"rough displacement threshold: {displacement_energy:.1f} eV")
print(f"estimated displaced atoms per ion: {moved_atoms:.2f}")
print(f"summed forward shift that cancels nu: {cancel_total:.4f} nm/ion")
print(f"mean shift per moved atom that cancels nu: {cancel_shift:.5f} nm")
print(f"trial mean forward shift: {trial_shift:.3f} nm")
print(f"redistribution coefficient, trial: {nu_shift:.5f} nm^2/s")
print(f"net coefficient, trial: {nu_net:.5f} nm^2/s")
print(f"temperature: {temperature:.0f} K")
print(f"rough surface energy: {surface_energy * const.e * 1e18:.1f} J/m2")
print(f"rough diffusion prefactor: {prefactor * 1e-14:.1e} cm2/s")
print(f"rough diffusion barrier: {barrier:.2f} eV")
print(f"thermal smoothing/Sigmund growth: {thermal_rate / growth:.2e}")
print(f"barrier at which the two rates match: {cancel_barrier:.3f} eV")
print("verified")
```

It prints:

```
INPUTS (rough material values)
ion energy: 1000 eV
energy depth a: 2.00 nm
width along beam alpha: 1.20 nm
width across beam beta: 0.80 nm
sputter yield: 1.00 atoms/ion
current density: 0.10 mA/cm2
atomic density: 5.00e+22 cm^-3
ripple amplitude: 0.50 nm
ripple wavelength: 30.0 nm
EROSION
ion flux: 6.2415 nm^-2 s^-1
volume per atom: 0.0200 nm^3
flat power density F0: 517.41 eV nm^-3 s^-1
erosion constant Lambda: 2.4126e-04 nm^4/eV
flat erosion speed v0: 0.12483 nm/s
ground rise at lateral distance beta: 0.00700 nm
one-ion energy, trough/flat: 1.00976
one-ion energy, crest/flat: 0.99031
Gaussian mean rise at trough: 0.00697 nm
trough speed/flat speed, quadrature: 1.009769
crest speed/flat speed, quadrature: 0.990410
trough minus crest speed: 2.4166e-03 nm/s
linear fractional excess: 0.009680
curvature-only fractional excess: 0.009748
a*beta^2/(2 alpha^2): 0.4444 nm
Sigmund coefficient nu: -0.05548 nm^2/s
linear growth rate: 2.4166e-03 s^-1
linear e-fold time: 413.8 s
e-fold fluence: 2.583e+17 ions/cm2
depth removed per e-fold: 51.65 nm
CAUSES AND LIMIT
a=0, trough/flat speed: 0.9999499
a=0, crest/flat speed: 0.9999499
speed gap with beta/10, relative to original: 0.01007
deep slit amplitude: 20.0 nm
deep slit wavelength: 1.60 nm
deep slit bottom/flat speed: 0.5032
NEGLECTED EFFECTS
ellipsoid fraction outside flat solid: 4.78 %
rough displacement threshold: 15.0 eV
estimated displaced atoms per ion: 26.67
summed forward shift that cancels nu: 0.4444 nm/ion
mean shift per moved atom that cancels nu: 0.01667 nm
trial mean forward shift: 0.050 nm
redistribution coefficient, trial: 0.16644 nm^2/s
net coefficient, trial: 0.11096 nm^2/s
temperature: 300 K
rough surface energy: 1.0 J/m2
rough diffusion prefactor: 1.0e-03 cm2/s
rough diffusion barrier: 1.00 eV
thermal smoothing/Sigmund growth: 1.66e-06
barrier at which the two rates match: 0.656 eV
verified
```
